# Splitting of the silicon conduction valleys under [110] tension: verification in Python

```python
"""
Result under test: uniaxial stress s along [110] in silicon moves the [001]
valley pair relative to the four in-plane valleys by
    first order : dE1 = -Xi_u * s / (2*(C11 - C12))
    shear term  : dE2 = -(D*e_xy)**2 / Delta,   e_xy = s/(4*C44)
Symbols: C11, C12, C44 elastic constants (GPa); Xi_u uniaxial deformation
potential (eV); D shear coupling of the two lowest conduction bands at X (eV);
k0 distance of the valley minimum from X (1/angstrom); m_l, m_t longitudinal
and transverse masses (free-electron masses); Delta = 2*hbar^2*k0^2/m_l is the
separation of the two bands at the unstrained minimum (eV).
Tension is positive; e_xy is the tensor shear strain. Energies are in eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

# Rounded silicon inputs
C11, C12, C44 = 166.0, 64.0, 80.0
XI_U, D_SHEAR = 9.0, 14.0
M_L, M_T = 0.92, 0.19
LATTICE = 5.43
K0_FRACTION = 0.15
STRESS = 1.0

HBAR2_M0 = const.hbar**2 / (const.m_e * const.e) * 1e20  # eV angstrom^2
K0 = K0_FRACTION * 2 * np.pi / LATTICE
A = HBAR2_M0 / M_L
B = HBAR2_M0 / M_T
C_CROSS = HBAR2_M0 * (1 / M_T - 1)
DELTA = 2 * A * K0**2


def strain_from_hooke(stress):
    """Solve the full tensor Hooke's law for uniaxial [110] stress."""
    one = np.eye(3)
    stiffness = (C12 * np.einsum("ij,kl->ijkl", one, one)
                 + C44 * (np.einsum("ik,jl->ijkl", one, one)
                          + np.einsum("il,jk->ijkl", one, one)))
    for i in range(3):
        stiffness[i, i, i, i] += C11 - C12 - 2 * C44
    n = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
    load = stress * np.outer(n, n)
    # The minimum-norm solution has no antisymmetric (rotation) part.
    solution = np.linalg.lstsq(stiffness.reshape(9, 9), load.ravel(),
                               rcond=1e-10)[0]
    return solution.reshape(3, 3)


def lower_band(k, coupling, kx=0.0, ky=0.0):
    """Lower eigenvalue of the two-band Hamiltonian near X."""
    diagonal = A * k**2 / 2 + B * (kx**2 + ky**2) / 2
    off = coupling - C_CROSS * kx * ky
    matrix = np.array([[diagonal + A * K0 * k, off],
                       [off, diagonal - A * K0 * k]])
    return np.linalg.eigvalsh(matrix)[0]


def band_minimum(coupling):
    found = minimize_scalar(lower_band, bounds=(0, 2 * K0), args=(coupling,),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, found.fun


# Elasticity: tensor solution against the closed formulas
strain = strain_from_hooke(STRESS)
exx, ezz, exy = strain[0, 0], strain[2, 2], strain[0, 1]
assert np.isclose(exx - ezz, STRESS / (2 * (C11 - C12)), rtol=1e-10)
assert np.isclose(exy, STRESS / (4 * C44), rtol=1e-10)
assert np.isclose(np.trace(strain), STRESS / (C11 + 2 * C12), rtol=1e-10)
assert np.isclose(exx, strain[1, 1], rtol=1e-10)
assert max(abs(strain[0, 2]), abs(strain[1, 2])) < 1e-14

# Symmetry: average a random tensor over the operations that keep +z fixed
operations = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        operations.append(np.diag(signs) @ np.eye(3)[list(order)])
z_axis = np.array([0.0, 0.0, 1.0])
keep_z = [R for R in operations if np.allclose(R @ z_axis, z_axis)]
random_tensor = np.random.default_rng(4).normal(size=(3, 3))
random_tensor = random_tensor + random_tensor.T
T = sum(R @ random_tensor @ R.T for R in keep_z) / len(keep_z)
assert len(keep_z) == 8
assert np.allclose(T, np.diag([T[0, 0], T[0, 0], T[2, 2]]), atol=1e-12)

# Rotate that tensor to all six valleys and compare their splittings
uniaxial = T[2, 2] - T[0, 0]
shift_z = np.sum(T * strain)
for R in operations:
    valley = R @ z_axis
    difference = shift_z - np.sum((R @ T @ R.T) * strain)
    expected = (0.0 if abs(valley[2]) > 0.5
                else -uniaxial * STRESS / (2 * (C11 - C12)))
    assert np.isclose(difference, expected, atol=1e-12)

# First-order energies for the chosen deformation potential
normal_shifts = XI_U * np.diag(strain)
relative_shifts = normal_shifts - normal_shifts.mean()
first_order = relative_shifts[2] - relative_shifts[0]
assert np.isclose(relative_shifts[2], 2 * first_order / 3, rtol=1e-10)
assert np.isclose(relative_shifts[0], -first_order / 3, rtol=1e-10)

# Shear: numerical minima against the closed formulas
unstrained_k, unstrained_energy = band_minimum(0.0)
assert np.isclose(unstrained_k, K0, rtol=1e-5)
gap_matrix = np.diag([A * K0**2 / 2 + A * K0**2, A * K0**2 / 2 - A * K0**2])
assert np.isclose(np.ptp(np.linalg.eigvalsh(gap_matrix)), DELTA, rtol=1e-12)
coupling = D_SHEAR * exy
for trial in (coupling, -coupling, 0.2 * DELTA, 0.4 * DELTA):
    k_found, energy_found = band_minimum(trial)
    assert np.isclose(k_found, K0 * np.sqrt(1 - (2 * trial / DELTA)**2),
                      rtol=1e-5)
    assert abs(energy_found - unstrained_energy + trial**2 / DELTA) < 1e-9
assert band_minimum(0.6 * DELTA)[0] < 1e-3 * K0  # minimum has reached X

# The minimum on the axis is also a local minimum in three dimensions
k_strained, energy_strained = band_minimum(coupling)
search = minimize(lambda q: lower_band(q[2], coupling, q[0], q[1]),
                  [0.02, -0.015, K0], method="Nelder-Mead",
                  options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 3000})
assert search.success
assert np.max(np.abs(search.x[:2])) < 1e-5
assert abs(search.fun - energy_strained) < 1e-9
transverse_ratio = 2 * abs(coupling) * C_CROSS / (DELTA * B)
assert transverse_ratio < 1

second_order = energy_strained - unstrained_energy
total = first_order + second_order

# Compression: recompute everything with the stress reversed
strain_c = strain_from_hooke(-STRESS)
first_c = XI_U * (strain_c[2, 2] - strain_c[0, 0])
second_c = band_minimum(D_SHEAR * strain_c[0, 1])[1] - unstrained_energy
total_c = first_c + second_c
assert np.isclose(first_c, -first_order, rtol=1e-10)
assert np.isclose(second_c, second_order, atol=1e-9)
assert abs(total_c) < abs(total)

# The headline number of the first-order statement
assert abs(1e3 * first_order + 44) < 0.5

print("INPUTS")
print(f"stress along [110]: {STRESS:.1f} GPa")
print(f"C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"C11 - C12: {C11 - C12:.0f} GPa")
print(f"Xi_u: {XI_U:.1f} eV")
print(f"D: {D_SHEAR:.1f} eV")
print(f"m_l, m_t: {M_L:.2f}, {M_T:.2f} free-electron masses")
print(f"lattice constant: {LATTICE:.2f} angstrom")
print(f"k0 in units of 2 pi/a: {K0_FRACTION:.2f}")
print("STRAIN (dimensionless, in units of 1e-3)")
print(f"e_xx = e_yy: {1e3 * exx:.3f}")
print(f"e_zz: {1e3 * ezz:.3f}")
print(f"e_xy: {1e3 * exy:.3f}")
print(f"trace: {1e3 * np.trace(strain):.3f}")
print(f"e_xx - e_zz: {1e3 * (exx - ezz):.3f}")
print("FIRST ORDER")
print(f"[001] pair relative to six-valley mean: "
      f"{1e3 * relative_shifts[2]:.1f} meV")
print(f"other four relative to six-valley mean: "
      f"{1e3 * relative_shifts[0]:.1f} meV")
print(f"[001] pair relative to other four: {1e3 * first_order:.1f} meV")
print(f"size of splitting per eV of Xi_u: "
      f"{1e3 * abs(first_order) / XI_U:.2f} meV")
print("SHEAR CORRECTION")
print(f"hbar^2/m0: {HBAR2_M0:.4f} eV angstrom^2")
print(f"k0: {K0:.4f} 1/angstrom")
print(f"Delta: {DELTA:.4f} eV")
print(f"coupling D e_xy: {1e3 * coupling:.2f} meV")
print(f"2 D e_xy / Delta: {2 * coupling / DELTA:.4f}")
print(f"k_min/k0: {k_strained / K0:.4f}")
print(f"transverse stability ratio (must be < 1): {transverse_ratio:.3f}")
print(f"shear shift of [001] pair: {1e3 * second_order:.2f} meV")
print("TOTAL SPLITTING, [001] PAIR MINUS OTHER FOUR")
print(f"1 GPa tension: {1e3 * total:.1f} meV")
print(f"1 GPa compression: {1e3 * total_c:.1f} meV")
print("finished without a failed check")
```

Output:

```
INPUTS
stress along [110]: 1.0 GPa
C11, C12, C44: 166, 64, 80 GPa
C11 - C12: 102 GPa
Xi_u: 9.0 eV
D: 14.0 eV
m_l, m_t: 0.92, 0.19 free-electron masses
lattice constant: 5.43 angstrom
k0 in units of 2 pi/a: 0.15
STRAIN (dimensionless, in units of 1e-3)
e_xx = e_yy: 2.768
e_zz: -2.134
e_xy: 3.125
trace: 3.401
e_xx - e_zz: 4.902
FIRST ORDER
[001] pair relative to six-valley mean: -29.4 meV
other four relative to six-valley mean: 14.7 meV
[001] pair relative to other four: -44.1 meV
size of splitting per eV of Xi_u: 4.90 meV
SHEAR CORRECTION
hbar^2/m0: 7.6200 eV angstrom^2
k0: 0.1736 1/angstrom
Delta: 0.4990 eV
coupling D e_xy: 43.75 meV
2 D e_xy / Delta: 0.1753
k_min/k0: 0.9845
transverse stability ratio (must be < 1): 0.142
shear shift of [001] pair: -3.84 meV
TOTAL SPLITTING, [001] PAIR MINUS OTHER FOUR
1 GPa tension: -48.0 meV
1 GPa compression: 40.3 meV
finished without a failed check
```
